# Zak phase of a PAW chain with and without augmentation: a program that tests the result

```python
"""
Result under test: in a 1D PAW chain the Zak phase built from the links
  M_k = <pseudo_k| e^{-ibx} |pseudo_{k+b}> + e^{-ibX} sum_ij c_i(k)* q_ij(b) c_j(k+b)
gives the all-electron Wannier centre  -(a/2pi) Im ln prod_k M_k  (mod a),
whereas dropping q, or replacing q(b) by q(0), does not (no inversion symmetry).
Symbols: a period, X position of the augmented atom, t = x - X, b k-spacing,
phi / phit all-electron / pseudo partial waves, proj projectors, c = <proj|pseudo>,
q_ij(b) = int e^{-ibt} (phi_i phi_j - phit_i phit_j) dt inside |t| < RC.
Hartree atomic units; the potential is a model.
"""
import numpy as np
from scipy.integrate import solve_ivp

A = 6.0          # period
X = 0.5          # position of the hard, augmented atom
RC = 1.2         # augmentation radius
DEPTH_A = 2.8    # depth of hard well  -DEPTH_A (1 - t^2/RC^2)^12
HALF_B = 1.0     # half width of soft well  -depth_b (1 - s^2/HALF_B^2)^3
NK = 120
NQ = 160         # Gauss-Legendre nodes per interval
GMAX = 40


def hard_well(t):
    return -DEPTH_A * (1 - (t / RC) ** 2) ** 12


def all_electron_band(dist, depth_b):
    """Plane-wave solution; Bloch waves of the lowest band on quadrature nodes."""
    z, wz = np.polynomial.legendre.leggauss(NQ)
    edges = [-RC, RC, dist - HALF_B, dist + HALF_B, A - RC]
    t = np.concatenate([(p + r) / 2 + (r - p) / 2 * z
                        for p, r in zip(edges[:-1], edges[1:])])
    w = np.concatenate([(r - p) / 2 * wz
                        for p, r in zip(edges[:-1], edges[1:])])
    v = np.zeros_like(t)
    v[:NQ] = hard_well(t[:NQ])
    soft = slice(2 * NQ, 3 * NQ)
    v[soft] = -depth_b * (1 - ((t[soft] - dist) / HALF_B) ** 2) ** 3
    x = X + t
    g = 2 * np.pi / A * np.arange(-GMAX, GMAX + 1)
    wave = np.exp(1j * np.outer(g, x))
    vmat = (wave.conj() * (w * v)) @ wave.T / A
    ks = 2 * np.pi / A * np.arange(NK) / NK
    psi, bands = [], []
    for k in ks:
        e, c = np.linalg.eigh(vmat + np.diag(0.5 * (k + g) ** 2))
        bands.append(e[:2])
        psi.append(np.exp(1j * k * x) * (c[:, 0] @ wave) / np.sqrt(A))
    return t, w, ks, np.array(psi), np.array(bands)


def partial_waves(t, w, energies):
    """Even and odd waves per reference energy, pseudo partners, projectors."""
    pos = t[NQ // 2:]
    phi, phit = [], []
    for eps in energies:
        for parity in (0, 1):
            sol = solve_ivp(
                lambda s, y: [y[1], 2 * (hard_well(s) - eps) * y[0]],
                (0, RC), [1.0 - parity, float(parity)], method="DOP853",
                t_eval=np.append(pos, RC), rtol=1e-11, atol=1e-13)
            half = sol.y[0, :-1]
            sign = 1 - 2 * parity
            full = np.concatenate([sign * half[::-1], half])
            norm = np.sqrt(np.sum(w * full ** 2))
            value, slope = sol.y[:, -1] / norm
            powers = np.array([0, 2, 4]) + parity
            rows = np.array([[RC ** n for n in powers],
                             [n * RC ** (n - 1.0) for n in powers],
                             [n * (n - 1) * RC ** (n - 2.0) for n in powers]])
            # the hard well vanishes at RC, hence phi'' = -2 eps phi there
            coef = np.linalg.solve(rows, [value, slope, -2 * eps * value])
            phi.append(full / norm)
            phit.append(sum(cf * t ** n for cf, n in zip(coef, powers)))
    phi, phit = np.array(phi), np.array(phit)
    weight = (1 - (t / RC) ** 2) ** 2
    gram = (phit * w * weight) @ phit.T
    proj = np.linalg.solve(gram, phit * weight)
    return phi, phit, proj


def pseudize(psi, t, w, energies):
    """Exact inverse of the PAW map applied to the all-electron waves."""
    ts, ws = t[:NQ], w[:NQ]
    phi, phit, proj = partial_waves(ts, ws, energies)
    pmat = (proj * ws) @ phi.T
    c = np.linalg.solve(pmat, (proj * ws) @ psi[:, :NQ].T).T
    soft = psi.copy()
    soft[:, :NQ] -= c @ (phi - phit)
    c_check = soft[:, :NQ] @ (proj * ws).T
    assert np.max(abs(c - c_check)) < 1e-6 * max(1, np.max(abs(c)))
    return soft, c, phi, phit


def q_matrix(b, t, w, phi, phit):
    f = w[:NQ] * np.exp(-1j * b * t[:NQ])
    return (phi * f) @ phi.T - (phit * f) @ phit.T


def links(psi, soft, c, t, w, phi, phit, stride=1):
    """Link overlaps: all-electron, bare pseudo, with q(0), with q(b)."""
    psi, soft, c = psi[::stride], soft[::stride], c[::stride]
    b = 2 * np.pi / (A * len(psi))
    f = w * np.exp(-1j * b * (X + t))
    m_ae = np.sum(psi.conj() * f * np.roll(psi, -1, 0), axis=1)
    m_bare = np.sum(soft.conj() * f * np.roll(soft, -1, 0), axis=1)
    out = [m_ae, m_bare]
    for bq in (0.0, b):
        q = q_matrix(bq, t, w, phi, phit)
        onsite = np.sum((c.conj() @ q) * np.roll(c, -1, 0), axis=1)
        out.append(m_bare + np.exp(-1j * b * X) * onsite)
    return out


def centre(m):
    return (-A / (2 * np.pi) * np.sum(np.angle(m))) % A


def apart(x1, x2):
    """Signed difference of two centres, modulo the period."""
    return (x1 - x2 + A / 2) % A - A / 2


def wannier_centre(waves, gauge, ks, t, w):
    """Direct integral of x |w(x)|^2 over an explicit Wannier function."""
    smooth = waves * gauge[:, None]
    cells = np.arange(-20, 21)
    wan = np.exp(1j * A * np.outer(cells, ks)) @ smooth / len(ks)
    dens = abs(wan) ** 2 * w
    pos = X + t[None, :] + A * cells[:, None]
    return np.sum(dens * pos), np.sum(dens)


# ---- polar chain -----------------------------------------------------------
DIST, DEPTH_B = 2.2, 2.0
t, w, ks, psi, bands = all_electron_band(DIST, DEPTH_B)
e_low, e_high = bands[:, 0].min(), bands[:, 0].max()
gap = bands[:, 1].min() - e_high
assert gap > 0.02
soft, c, phi, phit = pseudize(psi, t, w, [e_low, e_high])

# smooth gauge: Bloch wave real and positive at a point in the short bond
anchor = psi[:, NQ]
gauge = anchor.conj() / abs(anchor)
x_wan, norm_wan = wannier_centre(psi, gauge, ks, t, w)
assert abs(norm_wan - 1) < 1e-6

m_ae, m_bare, m_q0, m_qb = links(psi, soft, c, t, w, phi, phit)
x_ae, x_bare, x_q0, x_qb = map(centre, (m_ae, m_bare, m_q0, m_qb))

# the augmented phase gives the all-electron Wannier centre, the bare one fails
assert abs(apart(x_ae, x_wan)) < 1e-4
assert abs(apart(x_qb, x_wan)) < 5e-4
assert abs(apart(x_bare, x_wan)) > 0.05

# the bare phase belongs to the normalised pseudo band
soft_norm = np.sum(w * abs(soft) ** 2, axis=1)
x_soft_wan, _ = wannier_centre(soft / np.sqrt(soft_norm)[:, None],
                               gauge, ks, t, w)
assert abs(apart(x_bare, x_soft_wan)) < 2e-4

# q(0) loses the on-site dipole, which does not vanish with b
ts, ws = t[:NQ], w[:NQ]
dip = (phi * ws * ts) @ phi.T - (phit * ws * ts) @ phit.T
shift_dip = np.mean(np.sum((c.conj() @ dip) * c, axis=1).real)
shift_num = apart(x_qb, x_q0)
assert abs(shift_num - shift_dip) < 0.02 * abs(shift_dip)
assert abs(apart(x_q0, x_ae)) > 5 * abs(apart(x_qb, x_ae))

# discretisation error of the phase falls as b^2
coarse = {}
for stride in (4, 2):
    coarse[NK // stride] = [centre(m) for m in
                            links(psi, soft, c, t, w, phi, phit, stride)]
err30 = apart(coarse[30][0], x_wan)
err60 = apart(coarse[60][0], x_wan)
assert 3.5 < err30 / err60 < 4.5

# the remaining link error comes from the finite partial-wave set
soft1, c1, phi1, phit1 = pseudize(psi, t, w, [(e_low + e_high) / 2])
m_one = links(psi, soft1, c1, t, w, phi1, phit1)[3]
link_err1 = np.max(abs(m_one - m_ae))
link_err2 = np.max(abs(m_qb - m_ae))
assert link_err2 < 2e-4 and link_err2 < link_err1 / 5

# ---- inversion-symmetric control: every version gives the same value -------
DEPTH_SYM = 1.5
ts_, ws_, _, psi_s, bands_s = all_electron_band(A / 2, DEPTH_SYM)
soft_s, c_s, phi_s, phit_s = pseudize(
    psi_s, ts_, ws_, [bands_s[:, 0].min(), bands_s[:, 0].max()])
sym = [centre(m) for m in links(psi_s, soft_s, c_s, ts_, ws_, phi_s, phit_s)]
assert max(abs(apart(s, sym[0])) for s in sym) < 1e-6
assert min(abs(apart(sym[0], X)), abs(apart(sym[0], X + A / 2))) < 1e-6

# ---- numbers ---------------------------------------------------------------
q0 = q_matrix(0.0, t, w, phi, phit).real
aug = np.mean(np.sum((c.conj() @ q0) * c, axis=1).real)
print(f"period a = {A:.1f} bohr, augmentation radius = {RC:.1f} bohr")
print(f"hard atom at X = {X:.1f} bohr, depth {DEPTH_A:.1f} hartree")
print(f"soft well at {X + DIST:.1f} bohr, depth {DEPTH_B:.1f} hartree")
print(f"soft well half width = {HALF_B:.1f} bohr")
print(f"k points N = {NK}, b = {2 * np.pi / (A * NK):.6f} 1/bohr")
print(f"band bottom (reference energy 1) = {e_low:.5f} hartree")
print(f"band top (reference energy 2) = {e_high:.5f} hartree")
print(f"gap to next band = {gap:.5f} hartree")
print("partial waves normalised to 1 inside the sphere; at energy 1:")
print(f"  q(0) even-even = {q0[0, 0]:.5f} (dimensionless)")
print(f"  q(0) odd-odd = {q0[1, 1]:.5f} (dimensionless)")
print(f"  dipole d even-odd = {dip[0, 1]:.5f} bohr")
print(f"mean pseudo norm per cell = {soft_norm.mean():.5f} electrons")
print(f"mean augmentation charge = {aug:.5f} electrons")
print(f"sum of the two = {soft_norm.mean() + aug:.6f} electrons")
print(f"Wannier centre, direct integral = {x_wan:.6f} bohr")
print(f"norm of that Wannier function = {norm_wan:.8f}")
for name, val in (("all-electron links", x_ae), ("no augmentation", x_bare),
                  ("augmentation q(0)", x_q0), ("augmentation q(b)", x_qb)):
    print(f"{name}: Zak phase = {2 * np.pi * val / A:.6f} rad")
    print(f"  centre = {val:.6f} bohr")
    print(f"  minus direct integral = {apart(val, x_wan):.2e} bohr")
print(f"Wannier centre of normalised pseudo band = {x_soft_wan:.6f} bohr")
print(f"centre q(b) minus centre q(0) = {shift_num:.6f} bohr")
print(f"mean on-site dipole c^+ d c = {shift_dip:.6f} bohr")
for n in (30, 60):
    ea, _, e0, eb = [apart(v, x_wan) for v in coarse[n]]
    print(f"N = {n}: errors in bohr: all-electron {ea:.2e}")
    print(f"  q(0) {e0:.2e}, q(b) {eb:.2e}")
print(f"all-electron error ratio N=30 to N=60 = {err30 / err60:.3f}")
print(f"largest link error, one reference energy = {link_err1:.2e}")
print(f"largest link error, two reference energies = {link_err2:.2e}")
print(f"symmetric chain: soft well at {X + A / 2:.1f} bohr, "
      f"depth {DEPTH_SYM:.1f} hartree")
print(f"  centre all-electron = {sym[0]:.6f} bohr")
print(f"  centre no augmentation = {sym[1]:.6f} bohr")
print(f"  centre q(b) = {sym[3]:.6f} bohr")
print("all assertions hold")
```

Printed output:

```
period a = 6.0 bohr, augmentation radius = 1.2 bohr
hard atom at X = 0.5 bohr, depth 2.8 hartree
soft well at 2.7 bohr, depth 2.0 hartree
soft well half width = 1.0 bohr
k points N = 120, b = 0.008727 1/bohr
band bottom (reference energy 1) = -0.88533 hartree
band top (reference energy 2) = -0.86110 hartree
gap to next band = 0.21420 hartree
partial waves normalised to 1 inside the sphere; at energy 1:
  q(0) even-even = 0.38634 (dimensionless)
  q(0) odd-odd = 0.01670 (dimensionless)
  dipole d even-odd = 0.03291 bohr
mean pseudo norm per cell = 0.78264 electrons
mean augmentation charge = 0.21736 electrons
sum of the two = 1.000000 electrons
Wannier centre, direct integral = 1.456270 bohr
norm of that Wannier function = 1.00000000
all-electron links: Zak phase = 1.524999 rad
  centre = 1.456266 bohr
  minus direct integral = -3.70e-06 bohr
no augmentation: Zak phase = 1.799712 rad
  centre = 1.718599 bohr
  minus direct integral = 2.62e-01 bohr
augmentation q(0): Zak phase = 1.520837 rad
  centre = 1.452293 bohr
  minus direct integral = -3.98e-03 bohr
augmentation q(b): Zak phase = 1.524999 rad
  centre = 1.456266 bohr
  minus direct integral = -3.73e-06 bohr
Wannier centre of normalised pseudo band = 1.718592 bohr
centre q(b) minus centre q(0) = 0.003974 bohr
mean on-site dipole c^+ d c = 0.003973 bohr
N = 30: errors in bohr: all-electron -5.92e-05
  q(0) -4.05e-03, q(b) -5.92e-05
N = 60: errors in bohr: all-electron -1.48e-05
  q(0) -3.99e-03, q(b) -1.48e-05
all-electron error ratio N=30 to N=60 = 4.001
largest link error, one reference energy = 2.80e-04
largest link error, two reference energies = 7.19e-08
symmetric chain: soft well at 3.5 bohr, depth 1.5 hartree
  centre all-electron = 0.500000 bohr
  centre no augmentation = 0.500000 bohr
  centre q(b) = 0.500000 bohr
all assertions hold
```
